**Pass conductance of a quadratic saddle in two dimensions**

The program examines \(G=\sigma_s\sqrt{a/b}\), where \(\sigma_s\) is the sheet conductivity at the saddle and \(a\), \(b\) are the curvature magnitudes along and across the pass. It solves current conservation on a two-dimensional grid without assuming a flow pattern. It asserts agreement within 0.4% for three saddles turned relative to the electrodes, and within 0.01% for the error-function formula of a finite rectangle. For two non-separable landscapes it asserts that the ratio to the formula approaches one on cooling, with the predicted first-order slope: the output gives −0.247 against −0.250, and −0.164 against −0.167. It also asserts that the two bounds bracket the numerical conductance of the example, that Fermi–Dirac filling lowers it, and that the two quantum factors agree with a direct integral and a level sum. For the model oxide channel at 300 K the formula gives 86 nS and the full landscape 77 nS. The remaining output gives estimates for degeneracy, quantum motion, mean free path, the second subband and the mean voltage per pass. Those for quantum motion and the second subband neglect scattering. With the stated mobility the level broadening \(\hbar/\tau\) is about 0.33 eV, more than the level spacings, so they don't establish the size of these effects.

## Numerical verification

```python
# Result under test: a film with local sheet conductivity
#     sigma = sigma_s * exp(-(V - V_s)/kT)
# and a saddle V = V_s - a x^2/2 + b y^2/2 (x along the current, y across)
# has the pass conductance G = sigma_s * sqrt(a/b).
# Symbols: a, b  curvature magnitudes along and across; sigma_s  sheet
# conductivity at the saddle; U  valley depth below the saddle; W  ridge
# height above it; period_x, period_y  periods of the model landscape.
# Energies are measured from the saddle (V_s = 0), in eV; lengths in nm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import erf, expit


def solve_conductance(sigma, length, width, n):
    """Finite-volume solution of div(sigma grad phi) = 0 in a rectangle.
    Electrodes at x = -length/2 (phi = 1) and x = +length/2 (phi = 0),
    insulating sides; n is even. Returns the current through x = 0."""
    hx, hy = length / n, width / n
    xc = -length / 2 + (np.arange(n) + 0.5) * hx
    yc = -width / 2 + (np.arange(n) + 0.5) * hy
    xf = -length / 2 + np.arange(1, n) * hx
    yf = -width / 2 + np.arange(1, n) * hy
    gx = sigma(xf[:, None], yc[None, :]) * hy / hx
    gy = sigma(xc[:, None], yf[None, :]) * hx / hy
    g_left = sigma(-length / 2 + hx / 4, yc) * 2 * hy / hx
    g_right = sigma(length / 2 - hx / 4, yc) * 2 * hy / hx
    diagonal = np.zeros((n, n))
    diagonal[:-1] += gx
    diagonal[1:] += gx
    diagonal[:, :-1] += gy
    diagonal[:, 1:] += gy
    diagonal[0] += g_left
    diagonal[-1] += g_right
    index = np.arange(n * n).reshape(n, n)
    p = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    q = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    scale = 1 / np.sqrt(diagonal.ravel())   # symmetric scaling for accuracy
    off = -g * scale[p] * scale[q]
    every = index.ravel()
    matrix = coo_matrix(
        (np.concatenate([np.ones(n * n), off, off]),
         (np.concatenate([every, p, q]), np.concatenate([every, q, p]))),
        shape=(n * n, n * n)).tocsc()
    source = np.zeros((n, n))
    source[0] = g_left
    factor = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    phi = (scale * factor.solve(scale * source.ravel())).reshape(n, n)
    m = n // 2
    return float(np.sum(gx[m - 1] * (phi[m - 1] - phi[m])))


def refined_conductance(sigma, length, width):
    """Removes the leading, second-order grid error."""
    coarse = solve_conductance(sigma, length, width, 80)
    fine = solve_conductance(sigma, length, width, 160)
    return (4 * fine - coarse) / 3


# Test 1: quadratic saddles turned relative to the electrodes (kT = 1).
# The box is large, so only grid error and tiny edge effects remain.
turned = []
for a_t, b_t, degrees in [(1.0, 2.0, 25.0), (2.0, 1.0, 10.0), (1.0, 1.0, 20.0)]:
    c, s = np.cos(np.radians(degrees)), np.sin(np.radians(degrees))

    def sigma_turned(x, y):
        along, across = c * x + s * y, -s * x + c * y
        return np.exp(a_t * along**2 / 2 - b_t * across**2 / 2)

    found = solve_conductance(sigma_turned, 9.0, 9.0, 180)
    expected = np.sqrt(a_t / b_t)
    assert abs(found / expected - 1) < 4e-3, (a_t, b_t, found, expected)
    turned.append((a_t, b_t, degrees, found, expected))

# Test 2: short, narrow rectangle around the saddle (kT = 1).
half_length, half_width, a_r, b_r = 1.3, 0.9, 1.0, 2.0
box_found = refined_conductance(
    lambda x, y: np.exp(a_r * x**2 / 2 - b_r * y**2 / 2),
    2 * half_length, 2 * half_width)
box_formula = (np.sqrt(a_r / b_r) * erf(half_width * np.sqrt(b_r / 2))
               / erf(half_length * np.sqrt(a_r / 2)))
assert abs(box_found / box_formula - 1) < 1e-4

# Model landscape; coupling = 1 gives ridges of uniform height.
U, W, period_x, period_y = 0.08, 0.12, 24.0, 20.0


def landscape(x, y, coupling=1.0, cos=np.cos, pi=np.pi):
    along = 1 - cos(2 * pi * x / period_x)
    across = 1 - cos(2 * pi * y / period_y)
    return -U / 2 * along + W / 2 * across + coupling * U / 4 * along * across


def saddle_data(coupling):
    """Curvature magnitudes and coefficient of kT in the first correction."""
    x, y = sp.symbols("x y")
    v = landscape(x, y, coupling, sp.cos, sp.pi)

    def at_saddle(*orders):
        return float(sp.diff(v, *orders).subs({x: 0, y: 0}))

    a_s, b_s = -at_saddle(x, 2), at_saddle(y, 2)
    slope = -(at_saddle(x, 4) / (8 * a_s**2) + at_saddle(y, 4) / (8 * b_s**2)
              + at_saddle(x, 2, y, 2) / (4 * a_s * b_s))
    return a_s, b_s, slope


def cell_ratio(kT, coupling=1.0):
    """Numerical cell conductance divided by sigma_s*sqrt(a/b)."""
    a_s, b_s, _ = saddle_data(coupling)
    g = refined_conductance(
        lambda x, y: np.exp(-landscape(x, y, coupling) / kT),
        period_x, period_y)
    return g / np.sqrt(a_s / b_s)


# Test 3: low-temperature limit and first correction, non-separable cases.
# Slopes at two temperatures are extrapolated linearly to zero temperature;
# the tolerance covers the remaining quadratic term of that extrapolation.
slopes = []
for coupling in (1.0, 0.5):
    t_high, t_low = 0.08, 0.04              # kT/U
    r_high, r_low = cell_ratio(t_high * U, coupling), cell_ratio(t_low * U, coupling)
    assert abs(r_low - 1) < abs(r_high - 1) < 0.05
    limit = 2 * (r_low - 1) / t_low - (r_high - 1) / t_high
    predicted = saddle_data(coupling)[2] * U
    assert abs(limit - predicted) < 0.03, (coupling, limit, predicted)
    slopes.append((coupling, r_high, r_low, limit, predicted))

# Worked example
T, T_hot = 300.0, 350.0
k_eV = const.k / const.e
kT, kT_hot = k_eV * T, k_eV * T_hot
mass_ratio, mobility_cm2, fermi_gap, thickness = 0.35, 10.0, 0.10, 5.0
mass = mass_ratio * const.m_e
a, b, slope = saddle_data(1.0)
shape = np.sqrt(a / b)
strip_length = np.sqrt(2 * np.pi * kT / a)
strip_width = np.sqrt(2 * np.pi * kT / b)
dos_cm2 = mass * const.k * T / (np.pi * const.hbar**2) * 1e-4
n_saddle = dos_cm2 * np.exp(-fermi_gap / kT)
sigma_s = const.e * n_saddle * mobility_cm2      # siemens per square
G = sigma_s * shape

# Full solution for the example, and the two bounds by explicit sums
ratio_300, ratio_350 = cell_ratio(kT), cell_ratio(kT_hot)
n_sum = 400
xs = ((np.arange(n_sum) + 0.5) / n_sum - 0.5) * period_x
ys = ((np.arange(n_sum) + 0.5) / n_sum - 0.5) * period_y
field = np.exp(-landscape(xs[:, None], ys[None, :]) / kT)
dx, dy = period_x / n_sum, period_y / n_sum
lower = np.sum(dy / np.sum(dx / field, axis=0)) / shape
upper = 1 / np.sum(dx / np.sum(dy * field, axis=1)) / shape
assert lower < ratio_300 < upper

# Fermi-Dirac filling with the same local mobility
G_fermi = refined_conductance(
    lambda x, y: np.log1p(np.exp((-fermi_gap - landscape(x, y)) / kT))
    / np.exp(-fermi_gap / kT), period_x, period_y) / shape
fermi_factor = G_fermi / ratio_300
assert fermi_factor < 1

# Quantum scales of the parabolic saddle
hbar2_over_m = const.hbar**2 / mass / const.e * 1e18     # eV nm^2
quantum_along = np.sqrt(hbar2_over_m * a)
quantum_across = np.sqrt(hbar2_over_m * b)
u, v = quantum_along / kT, quantum_across / kT
tunnel_factor = (u / 2) / np.sin(u / 2)
zero_point_factor = (v / 2) / np.sinh(v / 2)
tunnel_integral = quad(lambda e: np.exp(-e) * expit(2 * np.pi * e / u),
                       -30, 40, points=[0.0], limit=200)[0]
level_sum = v * np.sum(np.exp(-v * (np.arange(200) + 0.5)))
assert abs(tunnel_integral / tunnel_factor - 1) < 1e-6
assert abs(level_sum / zero_point_factor - 1) < 1e-10

# Other neglected effects
scattering_time = mobility_cm2 * 1e-4 * mass / const.e
mean_speed = np.sqrt(np.pi * const.k * T / (2 * mass))
free_path = scattering_time * mean_speed * 1e9
subband_gap = 3 * np.pi**2 * hbar2_over_m / (2 * thickness**2)
subband_share = np.exp(-subband_gap / kT)
channel_voltage, channel_length = 1.0, 10000.0
pass_voltage = channel_voltage * period_x / channel_length

print("TESTS (G in units of sigma_s)")
for a_t, b_t, degrees, found, expected in turned:
    print(f"a={a_t:.0f} b={b_t:.0f} turned {degrees:.0f} deg: "
          f"numerical {found:.4f}, sqrt(a/b) {expected:.4f}")
print(f"rectangle L={half_length} H={half_width} a={a_r:.0f} b={b_r:.0f} kT=1: "
      f"numerical {box_found:.5f}, formula {box_formula:.5f}")
for coupling, r_high, r_low, limit, predicted in slopes:
    print(f"coupling {coupling}: G/(sigma_s sqrt(a/b)) = {r_high:.4f} at "
          f"kT/U={t_high}, {r_low:.4f} at kT/U={t_low}")
    print(f"  slope in kT/U: numerical {limit:.4f}, formula {predicted:.4f}")
print("EXAMPLE INPUTS")
print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"valley depth U = {U:.2f} eV, ridge height W = {W:.2f} eV")
print(f"periods: along {period_x:.0f} nm, across {period_y:.0f} nm")
print(f"mass {mass_ratio} m_e, local mobility {mobility_cm2:.0f} cm2/Vs")
print(f"Fermi level below saddle {fermi_gap:.2f} eV, film {thickness:.0f} nm")
print("EXAMPLE RESULTS")
print(f"curvature along a = {a:.4e} eV/nm2")
print(f"curvature across b = {b:.4e} eV/nm2")
print(f"a/b = {a / b:.4f}, sqrt(a/b) = {shape:.4f}")
print(f"equivalent strip: length {strip_length:.2f} nm, width {strip_width:.2f} nm")
print(f"effective sheet density of states {dos_cm2:.3e} cm^-2")
print(f"sheet electron density at saddle {n_saddle:.3e} cm^-2")
print(f"saddle sheet conductivity {sigma_s * 1e9:.2f} nS")
print(f"pass conductance {G * 1e9:.2f} nS")
print(f"pass resistance {1e-6 / G:.2f} Mohm")
print("NEGLECTED EFFECTS")
print(f"full landscape / formula at 300 K: {ratio_300:.4f}")
print(f"  first-order estimate {1 + slope * kT:.4f}")
print(f"  lower bound {lower:.4f}, upper bound {upper:.4f}")
print(f"full landscape / formula at {T_hot:.0f} K: {ratio_350:.4f}")
print(f"conductance with full landscape, 300 K: {G * ratio_300 * 1e9:.2f} nS")
print(f"Fermi-Dirac / Boltzmann filling: {fermi_factor:.4f}")
print(f"quantum energy: along {quantum_along * 1e3:.1f} meV, "
      f"across {quantum_across * 1e3:.1f} meV")
print(f"tunnelling factor along {tunnel_factor:.4f}")
print(f"quantization factor across {zero_point_factor:.4f}")
print(f"product of the two quantum factors {tunnel_factor * zero_point_factor:.4f}")
print(f"mean free path {free_path:.3f} nm, "
      f"divided by strip width {free_path / strip_width:.3f}")
print(f"second subband {subband_gap:.3f} eV higher, "
      f"relative filling {subband_share:.4f}")
print(f"mean voltage per pass {pass_voltage * 1e3:.2f} mV for {channel_voltage:.0f} V "
      f"over {channel_length / 1000:.0f} um")
print(f"mean voltage per pass / (kT/e) = {pass_voltage / kT:.3f}")
print("finished without a failed check")
```

Running it gives:

```
TESTS (G in units of sigma_s)
a=1 b=2 turned 25 deg: numerical 0.7071, sqrt(a/b) 0.7071
a=2 b=1 turned 10 deg: numerical 1.4142, sqrt(a/b) 1.4142
a=1 b=1 turned 20 deg: numerical 1.0000, sqrt(a/b) 1.0000
rectangle L=1.3 H=0.9 a=1 b=2 kT=1: numerical 0.69878, formula 0.69878
coupling 1.0: G/(sigma_s sqrt(a/b)) = 0.9782 at kT/U=0.08, 0.9896 at kT/U=0.04
  slope in kT/U: numerical -0.2472, formula -0.2500
coupling 0.5: G/(sigma_s sqrt(a/b)) = 0.9851 at kT/U=0.08, 0.9930 at kT/U=0.04
  slope in kT/U: numerical -0.1641, formula -0.1667
EXAMPLE INPUTS
temperature 300 K, kT = 0.02585 eV
valley depth U = 0.08 eV, ridge height W = 0.12 eV
periods: along 24 nm, across 20 nm
mass 0.35 m_e, local mobility 10 cm2/Vs
Fermi level below saddle 0.10 eV, film 5 nm
EXAMPLE RESULTS
curvature along a = 2.7416e-03 eV/nm2
curvature across b = 5.9218e-03 eV/nm2
a/b = 0.4630, sqrt(a/b) = 0.6804
equivalent strip: length 7.70 nm, width 5.24 nm
effective sheet density of states 3.780e+12 cm^-2
sheet electron density at saddle 7.898e+10 cm^-2
saddle sheet conductivity 126.54 nS
pass conductance 86.10 nS
pass resistance 11.61 Mohm
NEGLECTED EFFECTS
full landscape / formula at 300 K: 0.8911
  first-order estimate 0.9192
  lower bound 0.8807, upper bound 0.8944
full landscape / formula at 350 K: 0.8801
conductance with full landscape, 300 K: 76.73 nS
Fermi-Dirac / Boltzmann filling: 0.9796
quantum energy: along 24.4 meV, across 35.9 meV
tunnelling factor along 1.0382
quantization factor across 0.9239
product of the two quantum factors 0.9592
mean free path 0.284 nm, divided by strip width 0.054
second subband 0.129 eV higher, relative filling 0.0068
mean voltage per pass 2.40 mV for 1 V over 10 um
mean voltage per pass / (kT/e) = 0.093
finished without a failed check
```
